# Unit-Slope Bond-Energy Correlations and Thermoneutral Ligand Exchange

A metal precursor M–L meets a vapour of an acid H–L′, and the two may trade ligands:

$$\mathrm{M{-}L + H{-}L' \rightarrow M{-}L' + H{-}L}.$$

Suppose that, for a family of ligands, the metal–ligand bond energies plotted against the hydrogen–ligand bond energies fall on a line of slope one. Strong bonds to hydrogen then go with strong bonds to the metal. Does the metal gain anything by taking the ligand that binds more strongly?

## 1. Two ligands

M is a metal atom, or a metal fragment whose other ligands stay in place. The bond energies are homolytic, positive, and measured from separated, relaxed radicals:

$$y_i=E(\mathrm M)+E(\mathrm L_i)-E(\mathrm{ML}_i),$$
$$x_i=E(\mathrm H)+E(\mathrm L_i)-E(\mathrm{HL}_i).$$

Here $E$ is the electronic energy at the equilibrium geometry, including nuclear repulsion but no vibration. The same radical energy $E(\mathrm L_i)$ must enter both lines. In the algebra energies are in atomic units; numbers are in eV.

For $\mathrm{ML_1+HL_2\to ML_2+HL_1}$ the reaction energy is products minus reactants:

$$\Delta E_{12}=E(\mathrm{ML_2})+E(\mathrm{HL_1})-E(\mathrm{ML_1})-E(\mathrm{HL_2}).$$

Solving the definitions for the molecular energies and substituting gives

$$\begin{aligned}
\Delta E_{12}={}&[E(\mathrm M)+E(\mathrm L_2)-y_2]+[E(\mathrm H)+E(\mathrm L_1)-x_1]\\
&-[E(\mathrm M)+E(\mathrm L_1)-y_1]-[E(\mathrm H)+E(\mathrm L_2)-x_2]\\
={}&y_1+x_2-y_2-x_1 .
\end{aligned}$$

Every radical energy appears once with each sign and cancels. What remains is bonds broken minus bonds formed. Grouped differently,

$$\Delta E_{12}=(x_2-x_1)-(y_2-y_1).$$

The first bracket is the extra cost of breaking H–L₂ rather than H–L₁; the second is the extra gain of forming M–L₂ rather than M–L₁. The slope of the line through the two points is $s=(y_2-y_1)/(x_2-x_1)$, so

$$\Delta E_{12}=(1-s)(x_2-x_1).$$

The slope is a rate of return: each eV given up at hydrogen brings back $s$ eV at the metal. At $s=1$ the metal gains a stronger bond, but hydrogen loses an equally stronger one, and the exchange is thermoneutral. For $s>1$ the metal takes the ligand with the stronger H–L bond; for $s<1$ it takes the other.

**Limit.** If $x_1=x_2$ but $y_1\ne y_2$, the slope is undefined, while $\Delta E_{12}=y_1-y_2$ remains finite. The energy difference is the basic quantity, and the slope is one way to describe it.

## 2. A whole family

Define the offset $d_i=y_i-x_i$. The result above, for any pair, reads

$$\Delta E_{ij}=y_i+x_j-y_j-x_i=d_i-d_j .$$

If every ligand obeys $y_i=x_i+c$ with the same $c$, then $d_i=c$ for all of them, and

$$\boxed{\Delta E_{ij}=c-c=0\quad\text{for every pair in the family.}}$$

The value of $c$ is irrelevant: M–L bonds may be much weaker than H–L bonds throughout.

The converse also holds. If $\Delta E_{ij}=0$ for all pairs, then $d_i=d_j$ for all pairs; calling the common value $c$ gives $y_i=x_i+c$. The points lie on a unit-slope line, provided the $x_i$ are not all equal, since otherwise they define no line.

Real points scatter. Let $s$ and $c$ now come from a least-squares fit, with residuals $r_i$:

$$y_i=s x_i+c+r_i,\qquad d_i=(s-1)x_i+c+r_i .$$

Subtracting two offsets removes $c$:

$$\Delta E_{ij}=(s-1)(x_i-x_j)+r_i-r_j .$$

A fitted slope of one removes the first term and leaves $r_i-r_j$. The claim therefore needs a unit slope and negligible scatter, where negligible means small beside the energy that matters, such as $kT$.

## 3. How much does scatter cost?

Minimizing $\sum_i(y_i-sx_i-c)^2$ with respect to $c$ gives $\sum_i r_i=0$, and with respect to $s$ gives $\sum_i x_ir_i=0$. Hence the covariance of $x$ and $r$ vanishes. With variances defined as averages over the $n$ ligands,

$$\operatorname{var}(d)=(s-1)^2\operatorname{var}(x)+\operatorname{var}(r),$$

because the cross term $2(s-1)\operatorname{cov}(x,r)$ is zero. The sum over ordered pairs is

$$\sum_{i,j}(d_i-d_j)^2=2n\sum_i d_i^2-2\Big(\sum_i d_i\Big)^2=2n^2\operatorname{var}(d).$$

Terms with $i=j$ contribute nothing, so there are $n(n-1)$ ordered pairs to average over. Reversing a pair leaves the square unchanged, so the average over unordered pairs is the same:

$$\overline{\Delta E^2}=\frac{2n}{n-1}\left[(s-1)^2\operatorname{var}(x)+\operatorname{var}(r)\right].$$

**Limit $n=2$.** The line passes through both points, so $\operatorname{var}(r)=0$. Also $\operatorname{var}(x)=(x_1-x_2)^2/4$ and the prefactor is 4. The formula returns $(s-1)^2(x_1-x_2)^2$, as in section 1.

**Limit $s=1$.** The root-mean-square (rms) exchange energy is $\sqrt{2n/(n-1)}$ times the rms residual. A constructed three-ligand family with fitted slope 1.000 and rms residual 0.100 eV shows the effect. Its rms exchange energy is $\sqrt3\times0.100=0.173$ eV, and its largest is 0.236 eV. Yet its squared correlation coefficient is $R^2=0.986$. At 1100 K, where $kT=0.0948$ eV, 0.236 eV changes an equilibrium constant by a factor $e^{0.236/0.0948}\approx12$. A high $R^2$ compares scatter with the spread of bond energies; chemistry compares it with $kT$.

## 4. Does the choice of radical reference matter?

Lower the energy of radical $\mathrm L_i$ by $\delta_i$. Both $x_i$ and $y_i$ fall by $\delta_i$, so $d_i$ and all exchange energies are unchanged. The fitted slope can move. Since $y=x+d$,

$$s=\frac{\operatorname{cov}(x,y)}{\operatorname{var}(x)}
=\frac{\operatorname{var}(x)+\operatorname{cov}(x,d)}{\operatorname{var}(x)}
=1+\frac{\operatorname{cov}(x,d)}{\operatorname{var}(x)},$$

and the right side depends on the shifted $x$. If $d$ is constant, its covariance with anything is zero and the slope stays at one, provided the shifted $x$ still vary.

Dissociation into ions is a second case. Let $I$ be the ionization energy of M or H and $A_i$ the electron affinity of $\mathrm L_i$. Then

$$x_i^{\rm ion}=x_i+I_{\rm H}-A_i,\qquad y_i^{\rm ion}=y_i+I_{\rm M}-A_i,$$

and their difference is $d_i+I_{\rm M}-I_{\rm H}$. The affinity cancels. A scatter-free unit-slope line for homolytic bonds is therefore also one for ionic dissociation, if the $x_i^{\rm ion}$ vary. Other slopes generally differ between the two scales.

## 5. Many ligands at once

Place two F, two Cl and two Br on three M and three H, one ligand per site, with separate molecules. Apart from constants, the energy is minus the sum of all bond energies. On a scatter-free line,

$$E=\text{const}-\sum_{\text{on M}}(sx+c)-\sum_{\text{on H}}x
=\text{const}'-(s-1)\sum_{\text{on M}}x .$$

The last step uses the fact that the sum of $x$ over all six ligands is fixed, as is the number of M sites. The sum over M is largest for F, F, Cl and smallest for Br, Br, Cl, so the energies span

$$2|s-1|(x_{\rm F}-x_{\rm Br}).$$

At $s=1$ every distribution has the same energy. Thermoneutrality thus extends from single exchanges to complete scrambling.

## 6. Aluminium and sodium halides

The molecules AlX, NaX and HX, with X = F, Cl, Br, were computed with the PBE0 functional in the def2-SVPD basis, without relativistic terms. Minima come from three-point potential curves. The integration grid is coarse: a finer one moves the AlCl + HF exchange energy below by 0.002 eV. The basis matters far more (section 8), so the third decimals are kept only to let the arithmetic be followed. For HCl the curvature found this way, 32.3 eV/Å², agrees with 32.4 eV/Å² from analytic forces.

| X | $D$(H–X), eV | $D$(Al–X), eV | $D$(Na–X), eV |
|---|---:|---:|---:|
| F | 5.956 | 6.744 | 4.769 |
| Cl | 4.527 | 5.167 | 4.176 |
| Br | 3.990 | 4.624 | 3.780 |

For AlCl + HF → AlF + HCl,

$$\Delta E=5.167+5.956-6.744-4.527=-0.148\ \text{eV},$$

or −14.3 kJ/mol. As a test that uses no radicals, the two reactants were computed together, 60 Å apart, and likewise the two products. The difference is again −0.148 eV.

The aluminium fit has $s=1.084$ and an rms residual of 0.017 eV. The standard deviation of $x$ is 0.830 eV, and for $n=3$ the prefactor in section 3 is 3:

$$\sqrt{3\left[(0.084\times0.830)^2+0.017^2\right]}=0.124\ \text{eV}.$$

Direct averaging over the three exchanges also gives 0.124 eV. For AlCl + HBr → AlBr + HCl the energy is just 0.006 eV, too small for its sign to be trusted at this level of theory; PBE0 in the larger def2-TZVPD basis gives −0.022 eV. In def2-SVPD the small value is partly a cancellation: the slope contributes $0.084\times(4.527-3.990)=0.045$ eV, so the residuals must contribute about −0.039 eV.

For sodium $s=0.485$. Replacing Cl by F strengthens the sodium bond by 0.593 eV but costs 1.429 eV at hydrogen, so NaCl + HF → NaF + HCl is uphill by 0.836 eV. The rms exchange energy is 0.748 eV, six times that for aluminium, although $R^2=0.980$. On the fitted lines, the six-ligand energies of section 5 span 0.33 eV for aluminium and 2.03 eV for sodium.

**Leaving the family.** Hydride has $D(\mathrm{H{-}H})=4.441$ eV, close to that of HCl. The aluminium halide line would give Al–H a bond energy of $1.084\times4.441+0.284=5.10$ eV, where 0.284 eV is the fitted intercept. The computed value is 2.999 eV. Accordingly AlCl + H₂ → AlH + HCl costs 2.08 eV. A correlation among halides need not hold for a ligand outside the family.

## 7. From energy to equilibrium

Zero reaction energy does not make the equilibrium constant one. For ideal gases of closed-shell diatomics, the molecular partition function, with energy measured from the potential minimum, is proportional to

$$q\propto m^{3/2}\,\mu r^2\,\frac{e^{-\omega/2kT}}{1-e^{-\omega/kT}} .$$

Translation supplies $m^{3/2}$, with $m$ the total mass. Classical rotation supplies $2\mu r^2kT$, with $\mu$ the reduced mass and $r$ the bond length. The last factor sums a harmonic ladder $(v+\tfrac12)\omega$, with $\hbar=1$. For M–Cl + H–Y → M–Y + H–Cl there are two heteronuclear molecules on each side, so common factors of volume and temperature cancel:

$$K=e^{-\Delta E/kT}\,\frac{q_{\rm MY}\,q_{\rm HCl}}{q_{\rm MCl}\,q_{\rm HY}},\qquad \Delta G=-kT\ln K .$$

Here $\Delta G$ is the standard free energy, with the same standard pressure for all four gases. Total pressure does not enter $K$.

For AlCl + HF the vibrational quanta give a zero-point change

$$\tfrac12(0.0964+0.3710-0.0584-0.5117)=-0.051\ \text{eV}.$$

The quantum falls by 0.141 eV from H–F to H–Cl and rises by only 0.038 eV from Al–Cl to Al–F. At 1100 K the full result is $\Delta G=-0.201$ eV and $K=8.3$. Had $\Delta E$ been zero with the same masses, lengths and frequencies, $\Delta G$ would be $-0.201+0.148=-0.053$ eV and $K$ about 1.75. Measured spectroscopic constants with anharmonic levels give −0.048 eV and 1.65 instead. For AlCl + HBr, $\Delta G=0.021$ eV and $K=0.80$; with the def2-TZVPD reaction energy and the other factors fixed, $K$ is about 1.1, so only its nearness to one is established.

Rearranging the mass-action law gives

$$\frac{p_{\rm MY}}{p_{\rm MCl}}=K\,\frac{p_{\rm HY}}{p_{\rm HCl}} .$$

Even with $K$ near one, excess H–Y or removal of H–Cl drives the exchange forward. This rule assumes ideal gases, equilibrium and no competing reaction; it says nothing about the barrier.

## 8. How near to real precursors?

Aluminium monochloride is one of the species that can occur in high-temperature halide vapour growth, and 1100 K is a rough temperature for such a hot-wall process. Exchange with HF is a test of the correlation here, not a growth step. Real source gas can also contain AlCl₃, which may be the main carrier, especially when HCl is in excess. Each of its successive exchanges involves a different metal fragment, so each needs its own bond energies; the shift this causes was not computed.

The largest error sized here lies in the electronic energy. Frozen-core CCSD(T) in the def2-TZVP basis, at the PBE0 bond lengths, gives −0.313 eV for AlCl + HF, against −0.148 eV from PBE0. The difference, 0.165 eV, exceeds the PBE0 reaction energy itself. It combines a change of method with a change of basis, so it is not the error of the functional alone. PBE0 in the def2-TZVPD basis, at near-equilibrium bond lengths, gives −0.247 eV: enlarging the basis alone moves the PBE0 value by about 0.10 eV, more than half the size of the difference. With the other factors held fixed, the CCSD(T) reaction energy raises $K$ from 8.3 to about 48, and the PBE0/def2-TZVPD one raises it to about 24. The reference has its own limits: its basis is finite and lacks the extra diffuse functions of def2-SVPD, and the Al–F and Al–Cl lengths it uses are about 0.045 Å longer than the measured ones. The sodium values and the tabulated bond energies come from def2-SVPD alone, and their basis error is not sized here.

The slope inherits this uncertainty. Between F and Cl alone, the PBE0 slope is $1+0.148/1.429=1.10$. Keeping the PBE0 difference in H–X energies but using the CCSD(T) reaction energy gives $1+0.313/1.429=1.22$, and the PBE0/def2-TZVPD reaction energy gives $1+0.247/1.429=1.17$. The near-unit slope for aluminium is thus tied to PBE0 in the small def2-SVPD basis, and these data do not establish that the real exchange with HF is nearly thermoneutral.

Spin–orbit coupling in the halogen atoms illustrates section 4. A $p^5$ atom has four lower states and two upper ones, separated by $\Delta$, so its ground level lies $2\Delta/6=\Delta/3$ below the average. With rough splittings of 0.05, 0.11 and 0.46 eV for F, Cl and Br, the slope moves from 1.084 to 1.078 for aluminium and from 0.485 to 0.516 for sodium. These atomic shifts leave every exchange energy unchanged. Spin–orbit effects within the molecules were not included.

To judge a precursor–acid pair, then, compare the offsets $D(\mathrm{M{-}L})-D(\mathrm{H{-}L})$ of the two ligands and ask whether their difference exceeds both $kT$ and the error of the method and basis. This judges the electronic energy only. The equilibrium also depends on the gas pressures and on the vibrational, rotational and translational terms of section 7, which for AlCl + HF at 1100 K contribute about −0.05 eV, roughly half of $kT$. The numerical output below lists the remaining bond lengths, frequencies and energies.

## Computed results

```
PBE0/def2-SVPD: bond length, vibrational quantum, bond energy D
H-F: r = 0.920 angstrom, quantum = 0.5117 eV, D = 5.956 eV
H-Cl: r = 1.289 angstrom, quantum = 0.3710 eV, D = 4.527 eV
H-Br: r = 1.424 angstrom, quantum = 0.3317 eV, D = 3.990 eV
H-H: r = 0.760 angstrom, quantum = 0.5383 eV, D = 4.441 eV
Al-F: r = 1.700 angstrom, quantum = 0.0964 eV, D = 6.744 eV
Al-Cl: r = 2.175 angstrom, quantum = 0.0584 eV, D = 5.167 eV
Al-Br: r = 2.332 angstrom, quantum = 0.0457 eV, D = 4.624 eV
Al-H: r = 1.668 angstrom, quantum = 0.2051 eV, D = 2.999 eV
Na-F: r = 1.939 angstrom, quantum = 0.0642 eV, D = 4.769 eV
Na-Cl: r = 2.382 angstrom, quantum = 0.0446 eV, D = 4.176 eV
Na-Br: r = 2.530 angstrom, quantum = 0.0353 eV, D = 3.780 eV
Na-H: r = 1.888 angstrom, quantum = 0.1450 eV, D = 1.765 eV
Offsets d = D(M-L) - D(H-L)
Al F: 0.788 eV, Cl: 0.640 eV, Br: 0.634 eV, H: -1.442 eV
Na F: -1.188 eV, Cl: -0.351 eV, Br: -0.209 eV, H: -2.676 eV
Halide fits: D(M-L) = slope*D(H-L) + intercept
Al: slope = 1.084, intercept = 0.284 eV, R2 = 0.9997
Al: rms residual = 0.017 eV, rms exchange = 0.124 eV
Na: slope = 0.485, intercept = 1.904 eV, R2 = 0.9802
Na: rms residual = 0.057 eV, rms exchange = 0.748 eV
Standard deviation of D(H-L), halides: 0.830 eV
Exchange M-Cl + H-Y -> M-Y + H-Cl, electronic energy
Al, Y = F: -0.148 eV = -14.3 kJ/mol
Al, Y = Br: 0.006 eV = 0.6 kJ/mol
Al, Y = H: 2.081 eV = 200.8 kJ/mol
Na, Y = F: 0.836 eV = 80.7 kJ/mol
Na, Y = Br: -0.142 eV = -13.7 kJ/mol
Na, Y = H: 2.324 eV = 224.2 kJ/mol
Temperature = 1100 K, kT = 0.0948 eV
Al, Y = F: ZPE change = -0.0513 eV, Delta G = -0.201 eV, K = 8.34
Al, Y = Br: ZPE change = 0.0134 eV, Delta G = 0.021 eV, K = 0.804
Na, Y = F: ZPE change = -0.0605 eV, Delta G = 0.762 eV, K = 0.000322
Na, Y = Br: ZPE change = 0.0151 eV, Delta G = -0.125 eV, K = 3.75
Whole-system AlCl + HF -> AlF + HCl: -0.148 eV
Same, CCSD(T)/def2-TZVP: -0.313 eV
PBE0 minus CCSD(T) for this exchange: 0.165 eV
Rough halogen splittings (F, Cl, Br): 0.05, 0.11, 0.46 eV
Al: slope with spin-orbit = 1.078; six-ligand energy spread = 0.329 eV
Na: slope with spin-orbit = 0.516; six-ligand energy spread = 2.028 eV
Constructed family: slope = 1.000, R2 = 0.9857
Constructed family: rms residual = 0.100 eV, largest exchange = 0.236 eV
HCl stiffness: curve 32.28, forces 32.40 eV/angstrom^2
```
